# Trap depth in a gate oxide from random telegraph noise: a program that tests the result

```python
# Result under test: a trap exchanging electrons with a transistor channel has depth
#   x_T = -t (kT/q) d ln(tau_c/tau_e)/dV_G   at fixed surface potential,
# x_T: distance from the silicon/oxide interface, t: oxide thickness,
# tau_c, tau_e: mean capture and emission times, V_G: gate voltage.
# With s = d(surface potential)/dV_G and r = (kT/q)|slope|: x_T/t = (r-s)/(1-s).
# Internal units: nm, V, eV, elementary charge. Silicon parameters are rough.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma

temperature = 300.0
thickness = 5.0
log_slope = -10.0
kT = const.k * temperature / const.e
eps0 = const.epsilon_0 / const.e * 1e-9
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
hb2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
c_ox = eps_ox / thickness
r = -log_slope * kT
depth = thickness * r
assert round(depth, 1) == 1.3


def solve_links(links, load, source, left, right):
    """Discrete Poisson equation with fixed end potentials."""
    band = np.zeros((3, len(links) - 1))
    band[1] = links[:-1] + links[1:] + load
    band[0, 1:] = -links[1:-1]
    band[2, :-1] = -links[1:-1]
    rhs = np.array(source, dtype=float)
    rhs[0] += links[0] * left
    rhs[-1] += links[-1] * right
    return np.concatenate(([left], solve_banded((1, 1), band, rhs), [right]))


# Microscopic rates: multiphonon line shape integrated over a degenerate band
relaxation = 1.0


def log_times(trap_level, fermi, band_edge):
    energy = band_edge + np.linspace(0, 2.0, 4001)
    filled = expit(-(energy - fermi) / kT)
    empty = expit((energy - fermi) / kT)
    gap = trap_level - energy
    width = 4 * relaxation * kT
    capture = np.sum(filled * np.exp(-(relaxation + gap)**2 / width))
    emission = np.sum(empty * np.exp(-(relaxation - gap)**2 / width))
    return np.array([-np.log(capture), -np.log(emission)])


low = log_times(+0.5 * depth / thickness, 0.0, -0.03)
high = log_times(-0.5 * depth / thickness, 0.0, -0.03)
slope_capture, slope_emission = high - low
assert abs(slope_capture - slope_emission - log_slope) < 1e-7
assert abs(slope_capture - log_slope) > 1 and abs(slope_emission) > 1
gate_low = log_times(+0.5 * depth / thickness, +0.5, 0.0)
gate_high = log_times(-0.5 * depth / thickness, -0.5, -1.0)
gate_change = gate_high - gate_low
slope_gate = gate_change[0] - gate_change[1]
assert abs(slope_gate - (1 - depth / thickness) / kT) < 1e-7
assert slope_gate > 0

# Free energy of filling a trap: field energy minus work of the gate battery
cells, trap_node, area = 500, 130, 1600.0
ox_links = np.full(cells, eps_ox * cells / thickness)


def free_energy(voltage, electrons):
    source = np.zeros(cells - 1)
    source[trap_node - 1] = -electrons / area
    phi = solve_links(ox_links, np.zeros(cells - 1), source, 0.0, voltage)
    field_energy = 0.5 * np.sum(ox_links * np.diff(phi)**2)
    gate_charge = ox_links[-1] * (phi[-1] - phi[-2])
    return area * (field_energy - voltage * gate_charge)


fill_energy = [free_energy(v, 1) - free_energy(v, 0) for v in (1.0, 2.0)]
energy_slope = fill_energy[1] - fill_energy[0]
assert abs(energy_slope + trap_node / cells) < 1e-7

# Semiclassical silicon with Fermi statistics
acceptors, n_c, n_v, band_gap = 3e-4, 0.028, 0.018, 1.12
edge_bulk = band_gap - kT * np.log(n_v / acceptors)
u = np.linspace(0, 8.5, 401)
du = u[1] - u[0]


def fermi_integral(order, eta, derivative=False):
    eta = np.atleast_1d(eta)
    f = expit(eta[:, None] - u**2)
    if derivative:
        f = f * (1 - f)
    return np.sum(2 * u**(2 * order + 1) * f, axis=1) * du / gamma(order + 1)


def classical_gate_voltage(psi):
    pressure = fermi_integral(1.5, np.array([psi - edge_bulk, -edge_bulk]) / kT)
    work = acceptors * (psi - kT * (1 - np.exp(-psi / kT)))
    work += kT * n_c * (pressure[0] - pressure[1])
    return psi + np.sqrt(2 * eps_si * work) / c_ox


def classical_psi(voltage):
    return brentq(lambda p: classical_gate_voltage(p) - voltage, 0.01, 1.5,
                  xtol=1e-13)


bias, weak_bias, dv = 2.3, 1.1, 0.05


def classical_share(voltage):
    return (classical_psi(voltage + dv) - classical_psi(voltage - dv)) / (2 * dv)


s_classical = classical_share(bias)
s_weak = classical_share(weak_bias)

# Independent nonlinear Poisson solution from gate through oxide into silicon
si_cells = np.geomspace(0.03, 3.0, 240)
steps = np.concatenate((np.full(50, thickness / 50), si_cells))
links = np.concatenate((np.full(50, eps_ox), np.full(240, eps_si))) / steps
position = np.concatenate(([0], np.cumsum(steps))) - thickness
volume = np.zeros(len(steps) - 1)
volume[49:] = 0.5 * si_cells
volume[50:] += 0.5 * si_cells[:-1]


def poisson_potential(voltage):
    phi = 0.95 * np.clip(1 - position / 60, 0, 1)**2
    oxide = position < 0
    phi[oxide] = 0.95 - (voltage - 0.95) * position[oxide] / thickness
    phi[0], phi[-1] = voltage, 0.0
    for _ in range(300):
        inner = phi[1:-1]
        eta = (inner - edge_bulk) / kT
        holes = acceptors * np.exp(-inner / kT)
        rho = holes - acceptors - n_c * fermi_integral(0.5, eta)
        slope = -(holes + n_c * fermi_integral(0.5, eta, True)) / kT
        new = solve_links(links, -volume * slope,
                          volume * (rho - slope * inner), voltage, 0.0)
        change = new - phi
        phi = phi + np.clip(change, -0.1, 0.1)
        if np.max(np.abs(change)) < 1e-10:
            return phi
    raise AssertionError("Poisson iteration did not converge")


trap_index = 50 - 13
phi_high, phi_low = poisson_potential(bias + dv), poisson_potential(bias - dv)
trap_share = (phi_high[trap_index] - phi_low[trap_index]) / (2 * dv)
trap_fraction = 1.3 / thickness
formula_share = s_classical + trap_fraction * (1 - s_classical)
assert abs(trap_share - formula_share) < 1e-3
assert abs(trap_share - trap_fraction) > 0.01
inverted = (trap_share - s_classical) / (1 - s_classical) * thickness
assert abs(inverted - 1.3) < 0.01

# Quantized channel: triangular well, two valley ladders of silicon
airy = -ai_zeros(5)[0]
ladders = [(0.916, 0.19, 2), (0.19, 0.417, 4)]
n_i = np.sqrt(n_c * n_v) * np.exp(-band_gap / (2 * kT))
phi_f = kT * np.log(acceptors / n_i)
n_dep = np.sqrt(2 * eps_si * acceptors * 2 * phi_f)


def well_levels(mass, field):
    return airy * (hb2m / mass * field**2)**(1 / 3)


points, length, test_field = 1500, 25.0, 0.06
h = length / (points + 1)
grid = h * np.arange(1, points + 1)
kin = hb2m / 0.916 / h**2
ground = eigh_tridiagonal(2 * kin + test_field * grid, np.full(points - 1, -kin),
                          eigvals_only=True, select='i', select_range=(0, 0))[0]
assert abs(ground / well_levels(0.916, test_field)[0] - 1) < 1e-3


def sheet_density(mu, density, compressibility=False):
    field = (n_dep + density / 2) / eps_si
    total = 0.0
    for m_z, m_d, valleys in ladders:
        dos = valleys * m_d / (2 * np.pi * hb2m)
        arg = (mu - well_levels(m_z, field)) / kT
        if compressibility:
            total += dos * np.sum(expit(arg))
        else:
            total += dos * kT * np.sum(np.logaddexp(0, arg))
    return total


def channel_mu(density):
    return brentq(lambda m: sheet_density(m, density) - density, -1.5, 1.5,
                  xtol=1e-13)


def quantum_state(voltage):
    def mismatch(n):
        return edge_bulk + channel_mu(n) + (n + n_dep) / c_ox - voltage
    n = brentq(mismatch, 1e-4, 0.2, xtol=1e-14)
    mu = channel_mu(n)
    return n, edge_bulk + mu, sheet_density(mu, n, True)


n_inv, psi_q, screening = quantum_state(bias)
state_high, state_low = quantum_state(bias + dv), quantum_state(bias - dv)
s_quantum = (state_high[1] - state_low[1]) / (2 * dv)


# Image energy of the trapped electron beside silicon with a screening sheet
def reflection(k, sheet):
    return ((eps_ox - eps_si) * k - sheet) / ((eps_ox + eps_si) * k + sheet)


def image_energy(sheet):
    integral = quad(lambda k: reflection(k, sheet) * np.exp(-2 * k * depth),
                    0, 40 / depth, limit=200)[0]
    return integral / (8 * np.pi * eps_ox)


k_test, h_mode, half = 0.4, 0.025, 1000
eps_cells = np.concatenate((np.full(half, eps_si), np.full(half, eps_ox)))
load = k_test**2 * h_mode * 0.5 * (eps_cells[:-1] + eps_cells[1:])
load[half - 1] += screening
source = np.zeros(2 * half - 1)
source[half + 52 - 1] = 1.0
mode = solve_links(eps_cells / h_mode, load, source, 0.0, 0.0)
expected = 1 + reflection(k_test, screening) * np.exp(-2 * k_test * 1.3)
expected /= 2 * eps_ox * k_test
assert abs(mode[half + 52] / expected - 1) < 1e-3

image_share = -(image_energy(state_high[2]) - image_energy(state_low[2])) / (2 * dv)
depth_classical = thickness * (r - s_classical) / (1 - s_classical)
depth_quantum = thickness * (r - s_quantum) / (1 - s_quantum)
depth_all = thickness * (r - s_quantum - image_share) / (1 - s_quantum)
assert 0 < s_classical < r and 0 < s_quantum < r
assert depth_classical < depth and depth_quantum < depth
assert s_weak > r

# Oxide field and tunnelling exponents at the channel band-edge energy
oxide_voltage = bias - psi_q
oxide_field = oxide_voltage / thickness
barrier, tunnel_mass = 3.1, 0.4
assert barrier > oxide_voltage


def tunnel_exponent(start, end):
    return 2 * quad(lambda x: np.sqrt(tunnel_mass * (barrier - oxide_field * x)
                                      / hb2m), start, end)[0]


to_channel = tunnel_exponent(0, depth)
to_gate = tunnel_exponent(depth, thickness)
assert to_gate > to_channel

print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage kT/q: {kT*1000:.3f} mV")
print(f"oxide thickness: {thickness:.1f} nm")
print(f"slope of ln(tau_c/tau_e): {log_slope:.1f} per V")
print(f"depth fraction x_T/t, fixed surface potential: {r:.4f}")
print(f"trap depth from channel interface: {depth:.3f} nm")
print(f"same depth: {depth*1e-9/const.value('Bohr radius'):.1f} bohr")
print(f"distance from gate interface: {thickness-depth:.3f} nm")
print(f"ratio tau_c/tau_e after +0.1 V, relative: {np.exp(0.1*log_slope):.4f}")
print(f"rate model, relaxation energy: {relaxation:.1f} eV")
print(f"rate model, mean slope of ln tau_c over 1 V: {slope_capture:.2f} per V")
print(f"rate model, mean slope of ln tau_e over 1 V: {slope_emission:.2f} per V")
print(f"slope if exchange were with gate: {slope_gate:+.2f} per V")
print(f"Poisson test, fill energy slope at 1.3 nm: {energy_slope:.4f} eV per V")
print(f"acceptor density (rough): {acceptors*1e21:.1e} cm^-3")
print(f"silicon band gap (rough): {band_gap:.2f} eV")
print(f"band densities Nc, Nv (rough): {n_c*1e21:.1e}, {n_v*1e21:.1e} cm^-3")
print(f"relative permittivities oxide, silicon (rough): "
      f"{eps_ox/eps0:.1f}, {eps_si/eps0:.1f}")
print(f"gate bias above flat band: {bias:.1f} V")
print(f"inversion density, quantized: {n_inv*1e14:.2e} cm^-2")
print(f"depletion density: {n_dep*1e14:.2e} cm^-2")
print(f"surface potential, semiclassical: {classical_psi(bias):.3f} V")
print(f"surface potential, quantized: {psi_q:.3f} V")
print(f"s, semiclassical: {s_classical:.4f} V per V")
print(f"s, quantized: {s_quantum:.4f} V per V")
print(f"full Poisson, potential share at 1.3 nm: {trap_share:.4f} V per V")
print(f"formula, potential share at 1.3 nm: {formula_share:.4f} V per V")
print(f"depth corrected with semiclassical s: {depth_classical:.3f} nm")
print(f"depth corrected with quantized s: {depth_quantum:.3f} nm")
print(f"image energy at bias: {image_energy(screening)*1000:.1f} meV")
print(f"image-energy contribution to r, taken at simple depth: {image_share:.4f} eV per V")
print(f"depth with quantized s and image term: {depth_all:.3f} nm")
print(f"simple depth minus depth with triangular-well s and image term: {depth-depth_all:.3f} nm")
print(f"weak-inversion bias above flat band: {weak_bias:.1f} V")
print(f"s in weak inversion: {s_weak:.3f} V per V")
print(f"least fall of ln ratio in weak inversion: {s_weak/kT:.1f} per V")
print(f"oxide voltage: {oxide_voltage:.3f} V")
print(f"oxide field: {oxide_field*10:.2f} MV/cm")
print(f"tunnel barrier (rough): {barrier:.1f} eV")
print(f"tunnel mass (rough): {tunnel_mass:.1f} electron masses")
print(f"tunnelling exponent, trap to channel: {to_channel:.1f}")
print(f"tunnelling exponent, trap to gate: {to_gate:.1f}")
print(f"depth change for 10 K error: {depth*10/temperature:.3f} nm")
print("finished without a failed check")
```

It prints:

```
temperature: 300 K
thermal voltage kT/q: 25.852 mV
oxide thickness: 5.0 nm
slope of ln(tau_c/tau_e): -10.0 per V
depth fraction x_T/t, fixed surface potential: 0.2585
trap depth from channel interface: 1.293 nm
same depth: 24.4 bohr
distance from gate interface: 3.707 nm
ratio tau_c/tau_e after +0.1 V, relative: 0.3679
rate model, relaxation energy: 1.0 eV
rate model, mean slope of ln tau_c over 1 V: -4.82 per V
rate model, mean slope of ln tau_e over 1 V: 5.18 per V
slope if exchange were with gate: +28.68 per V
Poisson test, fill energy slope at 1.3 nm: -0.2600 eV per V
acceptor density (rough): 3.0e+17 cm^-3
silicon band gap (rough): 1.12 eV
band densities Nc, Nv (rough): 2.8e+19, 1.8e+19 cm^-3
relative permittivities oxide, silicon (rough): 3.9, 11.7
gate bias above flat band: 2.3 V
inversion density, quantized: 3.21e+12 cm^-2
depletion density: 1.87e+12 cm^-2
surface potential, semiclassical: 1.050 V
surface potential, quantized: 1.124 V
s, semiclassical: 0.0601 V per V
s, quantized: 0.0915 V per V
full Poisson, potential share at 1.3 nm: 0.3045 V per V
formula, potential share at 1.3 nm: 0.3045 V per V
depth corrected with semiclassical s: 1.056 nm
depth corrected with quantized s: 0.919 nm
image energy at bias: -63.8 meV
image-energy contribution to r, taken at simple depth: 0.0047 eV per V
depth with quantized s and image term: 0.893 nm
simple depth minus depth with triangular-well s and image term: 0.399 nm
weak-inversion bias above flat band: 1.1 V
s in weak inversion: 0.784 V per V
least fall of ln ratio in weak inversion: 30.3 per V
oxide voltage: 1.176 V
oxide field: 2.35 MV/cm
tunnel barrier (rough): 3.1 eV
tunnel mass (rough): 0.4 electron masses
tunnelling exponent, trap to channel: 14.4
tunnelling exponent, trap to gate: 36.9
depth change for 10 K error: 0.043 nm
finished without a failed check
```
